# Singlet–Doublet Splitting of M-Valley Donor States in 4H-SiC: a numerical check

```python
"""
Result under test: three M-valley donor ground states with common energy E0 and
one real coupling v have levels E0+2v (singlet) and E0-v (doublet), 3|v| apart.
Symbols: v intervalley coupling, s valley overlap, a and b envelope radii along
and across the heavy axis, m_l and m_t the masses along and across that axis,
eps dielectric constant. The lattice test uses hopping t = 1 as energy unit.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize

# ---------- lattice donor: triangular lattice with minima at three M points ----
L = 24
N = L * L
T2 = 0.45                      # second-neighbour hopping, first-neighbour is 1
NEAR = [(1, 0), (0, 1), (-1, 1)]
NEXT = [(1, 1), (2, -1), (-1, 2)]
n1, n2 = [x.ravel() for x in np.meshgrid(range(L), range(L), indexing="ij")]


def site(i, j):
    return (i % L) * L + (j % L)


def band(p1, p2):
    """Band energy; p1, p2 are the phases k.a1 and k.a2."""
    near = sum(np.cos(i * p1 + j * p2) for i, j in NEAR)
    far = sum(np.cos(i * p1 + j * p2) for i, j in NEXT)
    return 2 * near + 2 * T2 * far


mesh = band(2 * np.pi * n1 / L, 2 * np.pi * n2 / L)
minima = {(int(n1[i]), int(n2[i])) for i in np.where(mesh < mesh.min() + 1e-9)[0]}
assert minima == {(L // 2, 0), (0, L // 2), (L // 2, L // 2)}

# curvatures at the M point with phases (pi, 0), along M-Gamma and across it
A1, A2 = np.array([1.0, 0.0]), np.array([0.5, np.sqrt(3) / 2])
across = A2                    # this M vector is perpendicular to a2
along = np.array([np.sqrt(3) / 2, -0.5])


def curvature(direction, h=1e-3):
    p = h * np.array([direction @ A1, direction @ A2])
    return (band(np.pi + p[0], p[1]) + band(np.pi - p[0], -p[1])
            - 2 * band(np.pi, 0.0)) / h**2


lattice_mass_ratio = curvature(across) / curvature(along)
assert curvature(along) > 0 and curvature(across) > 0

r2 = np.min([(n1 + L * i)**2 + (n2 + L * j)**2 + (n1 + L * i) * (n2 + L * j)
             for i in range(-2, 2) for j in range(-2, 2)], axis=0)


def donor_hamiltonian(central, triangle=(-0.05, -0.05, -0.05), current=0.0):
    """Soft well + central-cell term + three-site term (+ circulating bonds)."""
    H = np.zeros((N, N), dtype=complex if current else float)
    for hop, vectors in ((1.0, NEAR), (T2, NEXT)):
        for i, j in vectors:
            for sign in (1, -1):
                H[np.arange(N), site(n1 + sign * i, n2 + sign * j)] += hop
    H[np.arange(N), np.arange(N)] += -1.5 / np.sqrt(r2 + 1.5**2)
    H[0, 0] += central
    for shift, (i, j) in zip(triangle, [(1, 1), (-2, 1), (1, -2)]):
        H[site(i, j), site(i, j)] += shift
    if current:
        ring = [site(1, 0), site(-1, 1), site(0, -1)]
        for k in range(3):
            H[ring[k], ring[(k + 1) % 3]] += 1j * current
            H[ring[(k + 1) % 3], ring[k]] -= 1j * current
    return H


# plane waves strictly nearest to each M point: three disjoint valley sectors
def distance2(center):
    x, y = n1 / L - center[0], n2 / L - center[1]
    return np.min([(x + i)**2 + (y + j)**2 - (x + i) * (y + j)
                   for i in range(-2, 3) for j in range(-2, 3)], axis=0)


dist = np.array([distance2(c) for c in [(0.5, 0), (0, 0.5), (0.5, 0.5)]])
waves = np.exp(2j * np.pi * (np.outer(n1, n1) + np.outer(n2, n2)) / L) / L
sectors = []
for valley in range(3):
    others = np.min(np.delete(dist, valley, axis=0), axis=0)
    sectors.append(waves[:, dist[valley] < others - 1e-9])


def valley_states(H):
    states = []
    for W in sectors:
        _, c = eigh(W.conj().T @ H @ W, subset_by_index=[0, 0])
        g = W @ c[:, 0]
        g = g * np.conj(g[0]) / abs(g[0])
        assert np.max(abs(g.imag)) < 1e-8      # valley state can be chosen real
        states.append(g.real / np.linalg.norm(g.real))
    return np.array(states).T


lattice = {}
for central in (-0.2, 0.2):
    H = donor_hamiltonian(central)
    E, psi = eigh(H, subset_by_index=[0, 3])
    singlet = 0 if E[2] - E[1] < E[1] - E[0] else 2
    pair = [k for k in range(3) if k != singlet]
    assert abs(E[pair[1]] - E[pair[0]]) < 1e-9 and E[3] - E[2] > 1e-3
    assert np.max(abs(psi[0, pair])) < 1e-8    # doublet vanishes at the donor
    gap = E[singlet] - E[pair[0]]
    G = valley_states(H)
    assert np.allclose(G.T @ G, np.eye(3), atol=1e-9)
    U, sv, Vt = np.linalg.svd(psi[:, :3].T @ G)
    O = U @ Vt                                 # orthonormalised valley states
    Heff = O.T @ np.diag(E[:3]) @ O
    couplings = Heff[[0, 1, 2], [1, 2, 0]]
    assert np.ptp(couplings) < 1e-8 and np.ptp(np.diag(Heff)) < 1e-8
    assert abs(gap - 3 * couplings[0]) < 1e-8
    assert np.sign(gap) == np.sign(central)
    direct = (G.T @ H @ G)[[0, 1, 2], [1, 2, 0]]
    assert np.ptp(direct) < 1e-8
    # first-order coupling leaves out excited valley states, hence the tolerance
    assert abs(3 * direct[0] / gap - 1) < 0.4
    lattice[central] = (E[singlet], E[pair[0]], couplings[0], direct[0],
                        np.min(sv)**2)
assert abs(lattice[-0.2][1] - lattice[0.2][1]) < 1e-9

E = eigh(donor_hamiltonian(-0.2, triangle=(-0.15, -0.05, -0.05)),
         eigvals_only=True, subset_by_index=[0, 2])
split_no_rotation = E[2] - E[1]
E = eigh(donor_hamiltonian(-0.2, current=0.1),
         eigvals_only=True, subset_by_index=[0, 2])
split_no_reversal = E[2] - E[1]
assert split_no_rotation > 1e-4 and split_no_reversal > 1e-4

# ---------- complex couplings and overlapping states ---------------------------
rng = np.random.default_rng(4)
for _ in range(20):
    size, ph = rng.uniform(0.5, 3), rng.uniform(-np.pi, np.pi, 3)
    M = np.zeros((3, 3), complex)
    for k in range(3):
        M[k, (k + 1) % 3] = size * np.exp(1j * ph[k])
    M = M + M.conj().T
    law = np.sort(2 * size * np.cos((ph.sum() + 2 * np.pi * np.arange(3)) / 3))
    assert np.allclose(np.linalg.eigvalsh(M), law, atol=1e-10)
ones, unit = np.ones((3, 3)), np.eye(3)
for _ in range(20):
    e0, vv, ss = rng.uniform(-60, -40), rng.uniform(-5, 5), rng.uniform(-0.1, 0.1)
    lev = eigh((e0 - vv) * unit + vv * ones, (1 - ss) * unit + ss * ones,
               eigvals_only=True)
    formula = 3 * (vv - e0 * ss) / ((1 + 2 * ss) * (1 - ss))
    assert abs((lev[2] - lev[0]) - abs(formula)) < 1e-9

# ---------- effective-mass envelope, energies in meV and lengths in nm ---------
meV = const.e * 1e-3
HB2M = const.hbar**2 / const.m_e / meV * 1e18
E2 = const.e**2 / (4 * np.pi * const.epsilon_0) / meV * 1e9
m_l, m_t, eps = 0.6, 0.3, 10.0


def inverse_distance(a, b):
    if abs(a / b - 1) < 1e-7:
        return 1 / b
    if a < b:
        return np.arcsin(np.sqrt(1 - a**2 / b**2)) / np.sqrt(b**2 - a**2)
    return np.arcsinh(np.sqrt(a**2 / b**2 - 1)) / np.sqrt(a**2 - b**2)


def envelope_energy(p, ml=m_l, mt=m_t):
    a, b = np.exp(p)
    return (HB2M / 6 * (1 / (ml * a**2) + 2 / (mt * b**2))
            - E2 / eps * inverse_distance(a, b))


OPT = dict(method="Nelder-Mead", options=dict(xatol=1e-9, fatol=1e-10))
best = minimize(envelope_energy, np.log([1.0, 1.5]), **OPT)
a, b = np.exp(best.x)
E_em = -best.fun


def rydberg(mass):
    return mass * E2**2 / (2 * HB2M * eps**2)


iso = minimize(lambda p: envelope_energy(p, 0.4, 0.4), np.log([1.0, 1.5]), **OPT)
assert abs(-iso.fun - rydberg(0.4)) < 1e-5
assert a < b and rydberg(m_t) < E_em < rydberg(m_l)

# the same energy by direct integration of the trial function
x, w = np.polynomial.legendre.leggauss(200)
r, wr = 20 * b * (x + 1), 20 * b * w
mu, wm = (x + 1) / 2, w / 2
q = np.sqrt(mu**2 / a**2 + (1 - mu**2) / b**2)
F2 = np.exp(-2 * np.outer(r, q))
norm = (wr * r**2) @ F2 @ wm
kin = HB2M / 2 * ((wr * r**2) @ F2 @ (wm * (mu**2 / (m_l * a**4)
                  + (1 - mu**2) / (m_t * b**4)) / q**2)) / norm
pot = -E2 / eps * ((wr * r) @ F2 @ wm) / norm
assert abs(kin + pot + E_em) < 1e-6

# ---------- worked splitting ----------------------------------------------------
v = -2.5
H3 = (-E_em) * unit + v * ones             # contact model: intravalley shift is v
levels = np.linalg.eigvalsh(H3)
splitting = levels[1] - levels[0]
assert abs(splitting - 3 * abs(v)) < 1e-9 and abs(levels[2] - levels[1]) < 1e-9
wavenumber = splitting * meV / (const.h * const.c) / 100


# ---------- neglected effects ---------------------------------------------------
def contact_gap(spacing, amplitude):
    """Singlet-doublet gap when three higher states join the contact coupling."""
    u = np.array([1, 1, 1] + [amplitude] * 3)
    e = np.linalg.eigvalsh(np.diag([0.0] * 3 + [spacing] * 3) + v * np.outer(u, u))
    assert abs(e[1]) < 1e-9 and abs(e[2]) < 1e-9
    return -e[0]


band_spacing = 120.0
gap_band = contact_gap(band_spacing, 1.0)
gap_2s = contact_gap(0.75 * E_em, 1 / np.sqrt(8))

lattice_constant = 0.31
q_valley = 2 * np.pi / (np.sqrt(3) * lattice_constant)
radius = (a * b**2)**(1 / 3)
overlap = (1 + (q_valley * radius / 2)**2)**-2
numeric = quad(lambda y: 4 * y * np.exp(-2 * y) * np.sin(q_valley * radius * y)
               / (q_valley * radius), 0, 25, limit=500, epsabs=1e-12)[0]
assert abs(numeric - overlap) < 1e-8
gap_overlap = abs(3 * (v - levels.mean() * overlap)
                  / ((1 + 2 * overlap) * (1 - overlap)))

strain, deformation = 1e-4, 1e4            # deformation potential in meV
shift = strain * deformation
strained = np.linalg.eigvalsh(H3 + np.diag([shift, 0, 0]))
strain_split = strained[2] - strained[1]
assert abs(strain_split - 2 * shift / 3) < 0.1 * shift

# ---------- temperature of use --------------------------------------------------
donors = 1e17
m_dos = (m_l * m_t**2)**(1 / 3)
thermal = {}
for T in (77.0, 300.0):
    kT = const.k * T / meV
    Nc = 6e-6 * (m_dos * const.m_e * const.k * T
                 / (2 * np.pi * const.hbar**2))**1.5
    g = 2 * (1 + 2 * np.exp(-splitting / kT))
    six = np.linalg.eigvalsh(np.kron(H3, np.eye(2)))
    assert abs(g - np.sum(np.exp(-(six - six[0]) / kT))) < 1e-9

    def ionised(factor):
        K = Nc / factor * np.exp(levels[0] / kT)
        return 2 * K / (K + np.sqrt(K**2 + 4 * K * donors))

    def neutrality(fermi):
        return (Nc * np.exp(fermi / kT) / donors
                - 1 / (1 + np.sum(np.exp((fermi - six) / kT))))

    fermi = brentq(neutrality, -400, 0, xtol=1e-11)
    assert abs(Nc * np.exp(fermi / kT) / donors / ionised(g) - 1) < 1e-6
    thermal[T] = (kT, 1 - 2 / g, g, Nc, ionised(g), ionised(2.0))

# ---------- output --------------------------------------------------------------
print("LATTICE TEST (energies in units of the hopping t)")
print(f"lattice size {L} x {L}, second-neighbour hopping {T2}")
print(f"mass ratio along/across M-Gamma: {lattice_mass_ratio:.3f}")
for central, (es, ed, veff, vdir, weight) in lattice.items():
    print(f"central-cell term {central:+.1f}:")
    print(f"  singlet {es:.6f}, doublet {ed:.6f}")
    print(f"  singlet minus doublet {es - ed:+.6f}")
    print(f"  coupling, orthonormalised valley states {veff:+.6f}")
    print(f"  coupling, first order {vdir:+.6f}")
    print(f"  smallest weight of any valley-state combination in the three levels {weight:.4f}")
print(f"doublet split, threefold symmetry broken: {split_no_rotation:.6f}")
print(f"doublet split, time reversal broken: {split_no_reversal:.6f}")
print("WORKED EXAMPLE")
print(f"masses along/across M-Gamma: {m_l}, {m_t} m; eps = {eps}")
print(f"envelope radii a = {a:.3f} nm, b = {b:.3f} nm")
print(f"effective-mass binding energy, variational: {E_em:.2f} meV")
print(f"coupling v = {v} meV")
print(f"singlet level {levels[0]:.2f} meV, doublet level {levels[1]:.2f} meV")
print(f"splitting {splitting:.2f} meV = {wavenumber:.1f} cm^-1")
print("NEGLECTED EFFECTS")
print(f"second band {band_spacing:.0f} meV higher, equal contact amplitude assumed: splitting {gap_band:.2f} meV")
print(f"2s envelope {0.75 * E_em:.1f} meV higher: splitting {gap_2s:.2f} meV")
print(f"lattice constant {lattice_constant} nm, valley distance {q_valley:.2f} nm^-1")
print(f"mean radius {radius:.3f} nm, valley overlap {overlap:.2e}")
print(f"splitting with this overlap: {gap_overlap:.3f} meV")
print(f"strain {strain:.0e}, deformation potential {deformation / 1e3:.0f} eV")
print(f"shift of one valley {shift:.2f} meV, doublet split {strain_split:.3f} meV")
print(f"TEMPERATURE, six lowest donor states only, no screening, donor density {donors:.0e} cm^-3")
for T, (kT, upper, g, Nc, f, f2) in thermal.items():
    print(f"T = {T:.0f} K: kT = {kT:.2f} meV, Nc = {Nc:.2e} cm^-3")
    print(f"  doublet share of neutral donors {upper:.3f}, degeneracy {g:.3f}")
    print(f"  ionised fraction {f:.3e}; with degeneracy 2: {f2:.3e}")
print("all assertions hold")
```

Output:

```
LATTICE TEST (energies in units of the hopping t)
lattice size 24 x 24, second-neighbour hopping 0.45
mass ratio along/across M-Gamma: 1.848
central-cell term -0.2:
  singlet -3.383894, doublet -3.340294
  singlet minus doublet -0.043600
  coupling, orthonormalised valley states -0.014533
  coupling, first order -0.012796
  smallest weight of any valley-state combination in the three levels 0.9926
central-cell term +0.2:
  singlet -3.315752, doublet -3.340294
  singlet minus doublet +0.024541
  coupling, orthonormalised valley states +0.008180
  coupling, first order +0.008295
  smallest weight of any valley-state combination in the three levels 0.9989
doublet split, threefold symmetry broken: 0.007270
doublet split, time reversal broken: 0.055543
WORKED EXAMPLE
masses along/across M-Gamma: 0.6, 0.3 m; eps = 10.0
envelope radii a = 1.200 nm, b = 1.535 nm
effective-mass binding energy, variational: 50.66 meV
coupling v = -2.5 meV
singlet level -58.16 meV, doublet level -50.66 meV
splitting 7.50 meV = 60.5 cm^-1
NEGLECTED EFFECTS
second band 120 meV higher, equal contact amplitude assumed: splitting 7.97 meV
2s envelope 38.0 meV higher: splitting 7.66 meV
lattice constant 0.31 nm, valley distance 11.70 nm^-1
mean radius 1.414 nm, valley overlap 2.08e-04
splitting with this overlap: 7.465 meV
strain 1e-04, deformation potential 10 eV
shift of one valley 1.00 meV, doublet split 0.695 meV
TEMPERATURE, six lowest donor states only, no screening, donor density 1e+17 cm^-3
T = 77 K: kT = 6.64 meV, Nc = 2.27e+18 cm^-3
  doublet share of neutral donors 0.392, degeneracy 3.292
  ionised fraction 3.231e-02; with degeneracy 2: 4.126e-02
T = 300 K: kT = 25.85 meV, Nc = 1.75e+19 cm^-3
  doublet share of neutral donors 0.599, degeneracy 4.993
  ionised fraction 8.186e-01; with degeneracy 2: 9.102e-01
all assertions hold
```
